# Why isolated interstitial oxygen in silicon is not a double donor

**Q:** Oxygen has six valence electrons and silicon has four. An oxygen atom in a silicon crystal therefore brings two electrons more than the bonds need. Those two should be weakly bound and easily released, so I take dissolved oxygen to be a double donor. What is wrong with that?

**A:** Which bonds did you count when you said "more than the bonds need"?

**Q:** Four, as for any atom in the diamond structure.

**A:** That is right for an atom that replaces a silicon atom and keeps all four bonds. Isolated interstitial oxygen replaces nothing. It enters an existing Si–Si bond and forms a bridge, Si–O–Si. Count both cases, with two electrons per bond or lone pair.

Take a crystal of $N$ silicon atoms, periodically repeated so that it has no surface. Each atom has four bonds and each bond is shared by two atoms, so there are $2N$ bonds, filled by $4N$ electrons.

If a group-VI atom replaces one silicon atom and keeps four bonds, the number of electrons is

$$4(N-1)+6=4N+2 .$$

The $2N$ bonds hold $4N$ of them, and two are left over. Your count describes this case.

If oxygen enters a bond, no silicon atom is removed and there are $4N+6$ electrons. One Si–Si bond is lost, two Si–O bonds are formed, and oxygen keeps two lone pairs. The number of pairs that can be accommodated is

$$(2N-1)+2+2=2N+3 ,$$

which takes $2(2N+3)=4N+6$ electrons. None is left over.

**Q:** You have hidden my two electrons in lone pairs. Why can a lone pair not supply donor electrons?

**A:** It could, if its energy lay just below the conduction band. Counting alone cannot exclude that, so we need energies. A shallow donor has an occupied level slightly below the conduction edge. It is enough to show that the $2N+3$ pairs all lie at or below the valence edge.

I shall use a one-electron model in Hartree atomic units. Each silicon atom has four hybrid orbitals, one pointing along each bond, and their energy is the zero of energy. Two different hybrids on the same atom are coupled by $-a$, and the two hybrids facing each other in a bond by $-b$, with $b>2a>0$. Each level holds two electrons.

**Q:** Does that model have a band gap?

**A:** Yes, and its edges can be found without computing the whole band structure. Let $P$ replace the four amplitudes on each atom by their average. Then $P^2=P$. The matrix $4P$ has all entries equal to one within an atom, so the coupling of different hybrids is

$$-a(4P-1)=a-4aP .$$

Define $R=2P-1$. Then $R^2=4P^2-4P+1=1$, and $4P=2R+2$. Let $S$ exchange the two amplitudes in every bond, so that $S^2=1$. The Hamiltonian becomes

$$H=a-a(2R+2)-bS=-a-2aR-bS .$$

Move the constant to the left and square, keeping the order of $R$ and $S$:

$$(H+a)^2=4a^2+b^2+2ab(RS+SR).$$

The square of a Hermitian operator has no negative expectation value. Hence $(R+S)^2=2+RS+SR\ge0$, which gives $RS+SR\ge-2$ and

$$(H+a)^2\ge 4a^2+b^2-4ab=(b-2a)^2 .$$

Every level is therefore at least $b-2a$ away from $-a$. The gap lies between

$$E_v=-a-(b-2a)=a-b,\qquad E_c=-a+(b-2a)=b-3a .$$

Both edges are reached. A state with $R=-1$ and $S=+1$ has energy $-a+2a-b=E_v$. Its four amplitudes on an atom add to zero and are equal across each bond. A state with $R=+1$ and $S=-1$ has energy $-a-2a+b=E_c$. Its four amplitudes on an atom are equal, and they change sign from each atom to its neighbours.

**Q:** How many levels are below the gap?

**A:** Reduce $a$ steadily to zero at fixed $b$. The condition $b>2a$ remains true, so no level can cross $-a$ on the way. At $a=0$ each bond has one level at $-b$ and one at $+b$. There are thus $2N$ levels below the gap, and the $4N$ electrons of the pure crystal fill them.

I choose $a=0.04$ and $b=0.10$. Then $E_v=0.04-0.10=-0.06$ and $E_c=0.10-0.12=-0.02$. The gap is 0.04 Hartree, or 1.09 eV. These are round model parameters. The model gap is direct, whereas that of silicon is indirect, but the filling argument does not depend on this difference.

**Q:** Now put the oxygen in.

**A:** Remove the coupling $-b$ in one bond, and neglect any remaining direct coupling between its two hybrids. Put an oxygen atom between them, with one s orbital at energy $e_s$ and three p orbitals at $e_p$, where $e_s<e_p$. The s orbital couples to each facing hybrid with strength $t_s$. A p orbital couples with $t_p$ times the cosine of the angle between its axis and the direction to the silicon atom.

Let the Si–O–Si angle be $\theta$. Take $x$ parallel to the line joining the two silicon atoms, $z$ along the bisector of the angle, and $y$ perpendicular to the plane of the bridge. The directions from oxygen to silicon are $(\mp\sin(\theta/2),0,\cos(\theta/2))$. Form the even and odd combinations $(h_1\pm h_2)/\sqrt2$ of the facing hybrids $h_1$ and $h_2$. Adding two equal couplings and dividing by $\sqrt2$ gives a factor $\sqrt2$. The magnitudes are:

- even with s: $\sqrt2\,t_s$;
- even with $p_z$: $\sqrt2\,t_p\cos(\theta/2)$;
- odd with $p_x$: $\sqrt2\,t_p\sin(\theta/2)$;
- $p_y$ with either combination: zero.

The signs do not matter here, because each coupling enters the level equation squared.

**Q:** And the coupling between hybrids on the same silicon atom?

**A:** Write it as before, $-a-2aR$ on the silicon orbitals. Keep the constant $-a$ now and add $-2aR$ later. The bridge is then separate from all other bonds, and its facing hybrids have energy $-a$.

In the even sector, let $u$ be the hybrid amplitude and $v_i$ the amplitude of an oxygen orbital with energy $e_i$ and coupling $c_i$. The oxygen row of the eigenvalue equation is $e_iv_i+c_iu=Ev_i$, so $v_i=c_iu/(E-e_i)$. Insert this in the hybrid row, $-au+\sum_i c_iv_i=Eu$, and divide by $u$:

$$E+a=W_{\rm even}(E),\qquad W_{\rm even}(E)=\frac{2t_s^2}{E-e_s}+\frac{2t_p^2\cos^2(\theta/2)}{E-e_p}.$$

The odd sector gives in the same way

$$E+a=W_{\rm odd}(E),\qquad W_{\rm odd}(E)=\frac{2t_p^2\sin^2(\theta/2)}{E-e_p}.$$

Above the oxygen energies both $W$ are positive, so oxygen pushes the silicon combinations upward.

**Q:** How do you know how many levels go up and how many stay down?

**A:** Consider $f(E)=E+a-W(E)$ in either sector. Between its poles $f$ increases, because each term of $-W$ has derivative $c_i^2/(E-e_i)^2>0$. Just below a pole $f$ tends to $+\infty$, and just above it to $-\infty$. It also tends to $-\infty$ and $+\infty$ at the two ends of the energy axis. There is thus one root in each interval.

For a bent bridge the even sector has two roots below $e_p$ and one above. The odd sector has one below and one above. The uncoupled $p_y$ orbital stays at $e_p$. Four levels are therefore at or below $e_p$. In a straight bridge $p_z$ also decouples and stays at $e_p$. The upper even root then obeys $E=-a+W_{\rm even}(E)>-a$, so the number is unchanged if $e_p<-a$, which the first condition below ensures.

Now impose two conditions:

$$e_p<-a-b,\qquad W_{\rm even}(b-a)\ge b\ \text{ and }\ W_{\rm odd}(b-a)\ge b .$$

The first puts the four lower levels below $-a-b$. The second gives $f(b-a)=b-W(b-a)\le0$ in each sector. Since $f$ increases, the upper root is at or above $b-a$.

**Q:** Do ordinary numbers satisfy these conditions?

**A:** Take $e_s=-0.90$, $e_p=-0.25$, $t_s=0.25$, $t_p=0.30$ and $\theta=150^\circ$. The first condition reads $-0.25<-0.14$. At $b-a=0.06$,

$$W_{\rm odd}=\frac{2(0.30)^2\sin^2 75^\circ}{0.06+0.25}=0.54,$$

$$W_{\rm even}=\frac{2(0.25)^2}{0.06+0.90}+\frac{2(0.30)^2\cos^2 75^\circ}{0.06+0.25}=0.130+0.039=0.169 .$$

Both exceed $b=0.10$. The four lower bridge levels are $-1.028$, $-0.568$, $-0.278$ and $-0.250$; the two upper ones are $0.116$ and $0.278$ Hartree. A straight bridge, $\theta=180^\circ$, loses the second term of $W_{\rm even}$, but the remaining 0.130 is still sufficient, and $W_{\rm odd}$ grows. These are chosen numbers, and the host is narrow: its valence band is $4a=0.16$ Hartree, or 4.4 eV, wide, about a third of that of silicon. With $a=0.066$, $b=0.163$ and the same oxygen, $W_{\rm even}=0.160$ falls just short of $b$, so the second condition fails, although the computed gap is still empty.

**Q:** That is an isolated bridge. The crystal could still move a level into the gap.

**A:** Now restore $-2aR$, which acts on the silicon orbitals and gives zero on oxygen. Its expectation value in any normalized state lies between $-2a$ and $+2a$. The $k$-th level of a Hamiltonian is the smallest value, over all $k$-dimensional subspaces, of the largest expectation value in that subspace. If no expectation value changes by more than $2a$, no level in the ordered list moves by more than $2a$.

Before this term is restored, each of the $2N-1$ intact bonds has levels at $-a-b$ and $-a+b$. Together with the bridge, there are $2N-1+4=2N+3$ levels at or below $-a-b$. Afterwards they are still at or below

$$-a-b+2a=a-b=E_v .$$

The other $2N-1+2=2N+1$ levels started at or above $b-a$, so they remain at or above $b-a-2a=E_c$. The host gap is empty. The $4N+6$ electrons fill the $2N+3$ levels below it, and in the ground state no electron occupies a conduction level.

For $N=216$ there are $4\times216+6=870$ electrons. Direct diagonalization finds 435 levels below the middle of the gap and none inside the gap, as the numerical output shows. With $m$ such bridges the same count gives $2N+3m$ pairs for $4N+6m$ electrons. The test with 12 bridges gives 468 levels for 936 electrons, again with an empty gap.

The empty gap assumes that all other Si–Si bonds keep the coupling $b$. The two highest valence bands of this model are flat at $E_v$, so a weaker bond lifts filled levels into the gap. Weakening the six bonds next to the bridge by 10% puts four filled levels there, the highest at $-0.053$; weakening them by 30% raises the highest filled level to $-0.038$, only 0.018 below $E_c$. The count of pairs is unchanged, but the model does not tell us how the strain around a real oxygen atom shifts these levels.

**Q:** Suppose the Si–O coupling were weak. Would my donor return?

**A:** Not in the cases computed. Multiplying $t_s$ and $t_p$ by a factor $g$ multiplies both $W$ by $g^2$. At $g=0.5$, $W_{\rm even}=0.25\times0.169=0.042$, which is less than $b$. My second condition fails, yet the gap remains empty, so the condition is sufficient but not necessary.

At $g=0.2$ and below, one level of the 216-atom cell lies below the conduction edge, by less than 0.001 Hartree. So small a shift can come from the finite cell alone. In any case the level is empty. At $g=0$ the reason is simple: oxygen fills its four low orbitals with eight electrons, its own six and two from the broken bond. The other $4N-2$ electrons fill $2N-1$ levels of the cut network. A level near the conduction edge makes a donor only if it holds electrons in the neutral crystal.

The first condition is the more serious one for your objection. The $p_y$ lone pair couples to nothing in this model and stays at $e_p$. If $e_p$ were just below $E_c$, that filled level could give up electrons. Here it lies 0.19 Hartree below $E_v$, but that depth follows from the chosen $e_p$; the model does not predict it.

**Q:** Then show me a case in which the two extra electrons do survive.

**A:** Use a group-VI atom that replaces silicon and keeps four bonds, as sulfur can. Oxygen itself does not stay in that position. In a vacant silicon site it moves off centre and bonds to two of the four neighbours, while the other two bond to each other. That makes $(2N-4)+2+2+1=2N+1$ pairs for $4N+2$ electrons, so by this count none is left over. The count does not give the energy of the pair in the new Si–Si bond. If that bond is weaker than a normal one, its filled level can lie in the gap, so this site would need its own energy calculation.

For the four-bonded atom, represent the stronger attraction by lowering its four hybrids by $U=0.10$. With the constant $-a$ kept and $-2aR$ set aside, one of its bonds has the matrix

$$\begin{pmatrix}-a-U&-b\\-b&-a\end{pmatrix},$$

with levels $-a-U/2\pm\sqrt{b^2+U^2/4}$. There are still $2N$ lower levels. Restoring $-2aR$ lowers level $2N+1$ by at most $2a$, so

$$E_{2N+1}\ge-3a-\frac U2+\sqrt{b^2+\frac{U^2}{4}}=-0.058 .$$

This is above $E_v=-0.060$. Lowering an orbital energy cannot raise any level, so the first $2N$ levels stay at or below $E_v$, and $E_{2N+1}\le E_c$. The two remaining electrons must occupy level $2N+1$, which is computed at $-0.0204$.

**Q:** That is 0.0004 Hartree below the conduction edge. Is this the donor binding energy?

**A:** No. The conduction-edge state has weight $1/216$ on each atom, so a first-order estimate of its shift is $-0.10/216=-0.0005$. The computed shift has the same size, and it may be largely an effect of the finite cell. The model also lacks the long-range Coulomb attraction that binds a shallow donor electron. It tells us about occupation, not donor depth.

The count does tell us whether that attraction is present. Fill the levels below the gap and leave the rest empty. The substitutional crystal then has net charge $(4N+2)-4N=+2$, in units of the elementary charge. Far from the atom, an electron feels the attraction of a doubly charged centre, weakened by the crystal's dielectric response. For the bridge the charge is $(4N+6)-(4N+6)=0$, so there is no such Coulomb tail and no electron left to bind.

**Q:** But the Si–O bond is polar. Does that not charge the oxygen?

**A:** It moves charge from the neighbouring silicon atoms to oxygen, while the total stays zero. Disiloxane, H₃Si–O–SiH₃, shows this with real atoms. I treated it and disilane, H₃Si–SiH₃, by Hartree–Fock theory in the def2-SVP basis, at chosen, unrelaxed geometries. An analysis in atom-centred intrinsic orbitals gives oxygen a charge of about $-0.96$ in a neutral molecule. Its four valence orbitals hold about 1.57, 1.61, 1.89 and 1.90 electrons. All four are more than half filled, as the bridge picture requires. This alone does not single out the bridge, because the same holds for three-bonded oxygen in H₃O⁺.

The highest filled orbital is at $-0.405$ Hartree in disilane and $-0.447$ in disiloxane. In this pair the bridge lowers it by 0.042 Hartree; it does not create a weakly bound pair. In disiloxane this orbital has about 30% weight on oxygen $p_y$, so the real lone pair mixes with the silyl groups instead of being uncoupled as in the model. The last digits depend on the basis: def2-TZVP gives $-0.402$ and $-0.449$ Hartree, a difference of 0.046, an oxygen charge of $-0.99$ and occupations of 1.59, 1.62, 1.88 and 1.90. Hartree–Fock theory omits electron correlation, and these small molecules have no silicon band edges. They test the local bonding, while the crystal model treats the filling of the bands.

**Q:** So may I say that oxygen in silicon can never be a donor?

**A:** That would go too far. The argument assumes that each oxygen atom has two bonds and two deep lone pairs, and that every silicon atom keeps four bonds of about normal strength. Suppose instead that oxygen has three bonds and one lone pair, with every silicon atom still four-bonded. Assign it one electron per bond and two for the lone pair. Its formal charge is $6-3-2=+1$, and each such atom leaves one electron over. In a closed network these atoms occur in even numbers, because every bond has two ends and all the other atoms, with four or two bonds, supply an even number of ends. Oxygen aggregates with altered bonding, including the thermal donors formed by heat treatment, therefore need their own count.

**Q:** Then my error was to compare oxygen with silicon before asking where the oxygen sits.

**A:** Yes. The difference of two valence electrons is real, but it gives two donor electrons only if the site offers no low-lying place for another pair. The four-bonded site in our model is such a case. In the isolated bridge, all six oxygen electrons have a place in the two bonds and two deep lone pairs.

## Table of computed values

```
Network atoms N: 216
Couplings a, b: 0.04, 0.10 Hartree
Oxygen energies e_s, e_p: -0.90, -0.25 Hartree
Oxygen couplings t_s, t_p: 0.25, 0.30 Hartree
Si-O-Si angle: 150 degrees
Host valence edge: -0.06000 Hartree
Host conduction edge: -0.02000 Hartree
Host gap: 0.04000 Hartree = 1.088 eV
Bridge thresholds -a-b, b-a: -0.140, 0.060 Hartree
Push at b-a, odd and even: 0.5417, 0.1691 Hartree
Isolated bridge level 1: -1.02847 Hartree
Isolated bridge level 2: -0.56805 Hartree
Isolated bridge level 3: -0.27751 Hartree
Isolated bridge level 4: -0.25000 Hartree
Isolated bridge level 5: 0.11598 Hartree
Isolated bridge level 6: 0.27805 Hartree
One oxygen, valence electrons: 870
One oxygen, levels below midgap: 435
One oxygen, electrons left over: 0
One oxygen, levels inside host gap: 0
Oxygen atoms in many-bridge test: 12
Many bridges, valence electrons: 936
Many bridges, levels below midgap: 468
Many bridges, levels inside host gap: 0
Coupling scale: highest filled, lowest empty (Hartree); gap levels
  0.0: -0.06000, -0.02089; 1
  0.1: -0.06000, -0.02069; 1
  0.2: -0.06000, -0.02035; 1
  0.5: -0.06000, -0.01988; 0
  1.0: -0.06000, -0.01975; 0
Substitutional lowering U: 0.10 Hartree
Substitutional valence electrons: 866
Substitutional electrons beyond 2N pairs: 2
Substitutional extra occupied level: -0.02037 Hartree
Lower bound on that level: -0.05820 Hartree
Its distance below conduction edge: 0.00037 Hartree
Chosen Si-O, Si-Si, Si-H lengths: 3.1, 4.4, 2.8 bohr
Disilane highest filled orbital: -0.4049 Hartree
Disiloxane highest filled orbital: -0.4473 Hartree
Oxygen valence occupations: 1.569, 1.605, 1.886, 1.899 electrons
Oxygen intrinsic-orbital charge: -0.960 elementary charges
```
